Minimum thermal width of an inelastic tunnelling phonon peak at 4.2 K

**Problem**

A thin high-k dielectric separates two normal, degenerate electrodes at 4.2 K. Electrons tunnelling through it can excite a phonon of sharp energy Ω, which gives a peak in the second derivative of the current, d²I/dV², at the bias V = Ω. Voltage modulation in the measurement is neglected. What full width at half maximum does temperature alone give the peak, and in what sense is this a minimum?

In the algebra ħ = e = mₑ = 1, so a bias V is also an energy. We write τ = kT and measure energies in each electrode from its own Fermi level, with

f(E) = 1/(1 + e^(E/τ)).

At 4.2 K, τ = 0.3619 meV.

**A tempting solution, which is wrong**

The inelastic channel opens when an electron at the Fermi level of one electrode can give up Ω and still reach an empty state in the other. Temperature blurs both Fermi edges. The blur of one edge is

−f′(E) = 1/[4τ cosh²(E/2τ)].

It falls to half its maximum when cosh²(E/2τ) = 2, that is at E = ±2τ ln(1 + √2). Its full width is therefore

w₁ = 4 ln(1 + √2) τ = 3.5255τ.

The two edges are independent, so their widths are added in quadrature:

w = √2 w₁ = 4.986τ = 1.80 meV. (wrong)

**Where the fault lies**

The picture of two blurred edges is sound. The rule for combining them is not. When independent distributions are convolved, their variances add. Half-maximum widths follow the same rule if all the curves are Gaussian, because the ratio of width to standard deviation is then the same for each. A Fermi edge is not Gaussian, and its convolution with a second edge has a different shape from either. The peak itself has to be found.

**The current**

Assume lowest-order coupling to the phonon, with densities of states and matrix element constant over the peak. An electron starts at energy E in the left electrode, whose Fermi level lies V above that of the right. After emitting a phonon it has energy E + V − Ω relative to the right Fermi level. The initial state must be full and the final state empty, so the rate is proportional to g(V − Ω), where

g(u) = ∫ f(E)[1 − f(E + u)] dE.

To evaluate g, put a = e^(E/τ) and b = e^(u/τ). Then

f(E) − f(E + u) = a(b − 1)/[(1 + a)(1 + ab)],

f(E)[1 − f(E + u)] = ab/[(1 + a)(1 + ab)].

The second expression is the first divided by 1 − 1/b. The integral of f(E) − f(E + u) over E is u, since it vanishes at u = 0 and its derivative with respect to u is −∫ f′(E + u) dE = 1. Hence

g(u) = u/(1 − e^(−u/τ)).

Let n be the equilibrium phonon occupation. Emission carries the factor n + 1 and absorption the factor n. Electrons flowing backward see −V in place of V. The net inelastic current is

I ∝ (n + 1)[g(V − Ω) − g(−V − Ω)] + n[g(V + Ω) − g(−V + Ω)].

From the closed form, g(−u) = u/(e^(u/τ) − 1) = e^(−u/τ) g(u), so

g(u) − g(−u) = u.

Two derivatives remove the right-hand side, so g″ is even. Differentiating the current twice then gives

I″ ∝ (n + 1)[g″(V − Ω) − g″(V + Ω)] + n[g″(V + Ω) − g″(V − Ω)]

= g″(V − Ω) − g″(V + Ω).

The phonon occupation has cancelled. Absorption adds current, but it takes as much from the curvature at V = Ω as stimulated emission adds.

**The shape and width of the peak**

Let x = u/τ and y = x/2. Since 1/(1 − e^(−x)) = (1 + coth y)/2,

g = τ(y + y coth y).

Each derivative with respect to u is 1/(2τ) times a derivative with respect to y. The two derivatives of y coth y are

(y coth y)′ = coth y − y/sinh² y,

(y coth y)″ = −2/sinh² y + 2y coth y/sinh² y.

The dimensionless peak K = τg″ is therefore

K(x) = (y coth y − 1)/(2 sinh² y), y = x/2.

For small y the numerator is y²/3 and the denominator 2y², so K(0) = 1/6. The area under K is the change of g′ from far below threshold to far above it, which is 1 − 0 = 1. Half height requires K = 1/12, or

(y coth y − 1)/sinh² y = 1/6.

The positive root is x = 2.7196. It is the only one, because K falls steadily with |x|, as shown below. The full width is twice the root:

**w = 5.44 kT = 5.4392 × 0.3619 meV = 1.97 meV at 4.2 K.**

The thermal width is thus about 2 meV. The quadrature estimate is about 8 percent below it.

The two-edge picture can now be repaired. Differentiate the integral for g twice with respect to u, then integrate by parts over E; the boundary terms vanish because f′ does at both ends:

g″(u) = −∫ f(E) f″(E + u) dE = ∫ f′(E) f′(E + u) dE.

Because f′ is even, this is the convolution of the two edge profiles. Its variance is twice that of one edge, so its standard deviation grows by √2 = 1.414. Its half-maximum width grows by 5.4392/3.5255 = 1.543. The difference is the change of shape that the quadrature rule ignores.

**Why this width is a minimum**

A real phonon line has its own distribution A(a) of energies about Ω, with a measured in units of τ. The observed peak is

F(s) = ∫ A(a) K(s − a) da.

We show that F is at least as wide as K whenever A is non-negative, symmetric and single-peaked. The proof first writes K as a positive mixture of Gaussians.

In units of τ one edge profile is ℓ(x) = e^(−x)/(1 + e^(−x))². Substitute p = 1/(1 + e^(−x)), so that dp = ℓ dx and e^x = p/(1 − p). The Fourier transform becomes a beta integral:

∫ ℓ(x) e^(iqx) dx = ∫₀¹ p^(iq) (1 − p)^(−iq) dp = Γ(1 + iq)Γ(1 − iq) = πq/sinh(πq).

The transform of K is the square of this. With the product sinh(πq) = πq ∏(1 + q²/m²), taken over m = 1, 2, 3, …, it is

K̂(q) = ∏ (1 + q²/m²)^(−2).

Each factor 1/(1 + q²/m²) equals ∫₀^∞ e^(−v) e^(−vq²/m²) dv, an average of Gaussians in q over a positive weight e^(−v). A product of such averages is again one, so K̂(q) is the average of e^(−Sq²) over a positive random quantity S. Here S is a sum of terms v/m², two for each m, and its mean 2∑1/m² is finite. Transforming back turns each Gaussian in q into a Gaussian in x, with λ = 1/(4S):

K(x) = ∫ e^(−λx²) dμ(λ), with a positive measure μ.

It follows at once that K decreases with |x|. Next,

K(s + a) + K(s − a) = 2∫ e^(−λ(s² + a²)) cosh(2λsa) dμ ≥ 2∫ e^(−λs²) e^(−λa²) dμ,

because cosh is at least 1. The functions P(λ) = e^(−λs²) and Q(λ) = e^(−λa²) both decrease with λ, so the product [P(λ) − P(λ′)][Q(λ) − Q(λ′)] is never negative. Integrating half of it over μ(λ) and μ(λ′) gives

K(0) ∫ PQ dμ − K(s)K(a) ≥ 0.

Together these give

K(s + a) + K(s − a) ≥ 2K(s)K(a)/K(0).

Multiply by A(a)/2 and integrate. Since A is symmetric, the left side is F(s) and the integral of A(a)K(a) is F(0):

F(s)/F(0) ≥ K(s)/K(0).

It remains to show that F(0) is the maximum. A symmetric single-peaked A is a stack of centred boxes. A box of half-width b contributes the integral of K from s − b to s + b, whose derivative with respect to s is K(s + b) − K(s − b). For s > 0 this is not positive, because s + b is farther from zero than s − b. Hence F falls steadily on both sides of s = 0. At the half-height point of K, F is still at least half of its maximum, so its width is at least 5.44kT.

**Low and high temperature**

The single-peak result needs Ω ≫ τ. For large x, K ≈ (x − 2)e^(−x), so at V = Ω the second term K(2Ω/τ) is exponentially small. As T → 0 the peak becomes a delta function of unit area, which corresponds to a sharp kink in the current at V = Ω.

In the opposite limit, Ω ≪ τ, the two terms nearly cancel:

K((V − Ω)/τ) − K((V + Ω)/τ) ≈ −(2Ω/τ) K′(V/τ).

This is an odd function of V whose extrema lie at fixed multiples of τ. The phonon energy sets its size but no longer its position, so it cannot be read from where the extrema lie.

**Worked example: metal/HfO₂/n⁺-Si**

Take 3 nm of HfO₂, a soft phonon at 25 meV, a barrier of 1.5 eV, a tunnelling mass of 0.2 and 10²⁰ electrons per cm³ in the silicon. These are rough typical values. At 4.2 K, Ω/τ = 69.1, so the low-temperature form applies. Evaluating the full current by direct integration over the Fermi functions, with emission and absorption, and differentiating it numerically gives a width of 1.9686 meV, the same as the formula to the digits shown.

The width grows by 0.469 meV per kelvin. It would equal the phonon energy at 53.3 K. The formula 5.44kT gives 36.1 meV at 77 K and 141 meV at 300 K, both larger than Ω, so the second term g″(V + Ω) can no longer be dropped and the formula no longer gives the width. At 77 K a maximum survives near 25.5 meV, but the second term trims its low side and the width is about 5.07kT = 33.6 meV. At 300 K the maximum lies near 2.2kT = 58 meV, placed mainly by the temperature rather than by Ω. The minimum of 5.44kT holds only for Ω ≫ τ. An electron temperature 1 K above that of the bath in both electrodes would add 0.47 meV to the line; if only one electrode were warmer, the increase would be about half as large.

*Phonon lifetime.* A Lorentzian phonon line of 1 meV full width raises the total to 2.62 meV, which is 33 percent above the thermal width.

*Modulation.* Lock-in detection adds Vₘ cos θ to the bias and records the second harmonic, proportional to

J = ∫₀^π I(V + Vₘ cos θ) cos 2θ dθ.

Integrate by parts with ∫ cos 2θ dθ = sin θ cos θ, then again with ∫ sin²θ cos θ dθ = sin³θ/3. The boundary terms vanish at both steps:

J = Vₘ ∫₀^π I′ sin²θ cos θ dθ = (Vₘ²/3) ∫₀^π I″ sin⁴θ dθ.

With v = Vₘ cos θ this becomes

J = (Vₘ/3) ∫ I″(V + v)(1 − v²/Vₘ²)^(3/2) dv, for v from −Vₘ to Vₘ.

The weight is half its maximum at v²/Vₘ² = 1 − 2^(−2/3), so its full width is 1.2166Vₘ. It is symmetric and single-peaked, so by the result above modulation cannot narrow the thermal peak. For 1 mV rms the amplitude is 1.414 mV and the weight is 1.72 meV wide. The direct calculation, with a sharp phonon, gives a total of 2.495 meV, or 27 percent above the thermal width. Adding in quadrature would give 2.615 meV, now too large, whereas for the two Fermi edges the same rule gave too little.

*Energy-dependent tunnelling.* The transmission varies as exp(−2κd), with κ = √(2mφ) for mass m, barrier φ and thickness d. Raising the electron energy lowers φ, so the logarithmic slope is

κd/φ = 0.2806 Å⁻¹ × 30 Å/1.5 eV = 5.61 eV⁻¹.

Silicon has six equivalent conduction valleys, each with a density-of-states mass of about 0.32. For an electron density N they fill up to the wavevector k_F = (3π²N/6)^(1/3), so the Fermi energy is k_F²/(2 × 0.32) = 74.4 meV above the band edge. A density of states proportional to the square root of energy adds a slope of 1/(2 × 0.0744 eV) = 6.72 eV⁻¹. As a rough estimate for electrons leaving the silicon, put both into one weight e^(αE) on the initial energy. The computed width then falls to 1.95 meV, 1 percent below the supposed minimum.

The reason follows to first order in α. The integrand of g is unchanged when E is replaced by −E − u, so the mean initial energy is −u/2. The weighted flow is g(u)(1 − αu/2), and its second derivative is

g″(u)(1 − αu/2) − αg′(u).

From g(u) − g(−u) = u, g′ is ½ plus an odd function. Odd corrections move both half-height points the same way and leave the width unchanged to first order. What remains is a constant −α/2, which lowers the whole peak and narrows it when height is measured from zero. Subtracting that constant removes the first-order narrowing. The minimum thus belongs to the model with constant prefactors, or to a peak measured from a suitable baseline.

*Elastic background.* Let the elastic current have conductance G and the transmission slope β = 5.61 eV⁻¹ found above. If the barrier is fixed relative to one electrode, the current is G(e^(βV) − 1)/β, with curvature about βG at small βV. An inelastic step of 1 percent of G gives a peak of height 0.01G/(6τ). To lowest order in βV, the ratio of background to peak is

5.61 × 6 × 0.3619 × 10⁻³/0.01 = 1.22.

In this strongly asymmetric case the background is comparable with the peak. It varies by a fraction of only about βw = 0.011 across the peak, so it can be subtracted, but the half height must be read above it.

A uniform oxide is closer to the opposite case, in which the voltage drops evenly across the barrier. With equal barriers at the two electrodes, the current is then roughly 2G sinh(βV/2)/β. Its curvature at V = Ω is about β²ΩG/4, which is smaller than βG by the factor βΩ/4 = 0.035. With constant densities of states the background is then only a few percent of the peak, provided the whole bias drops in the oxide. If a fraction η drops in the silicon instead, the bias window lies off-centre by ηV/2 and the curvature gains about ±ηβG. For 10²⁰ cm⁻³ and an oxide permittivity of 20 to 25, η is about a quarter even at flat band, which makes the background a quarter to a third of the peak. The silicon band, left out of both estimates, changes this. If the matrix element is taken as constant, the elastic conductance follows the silicon density of states at one edge of the bias window, which at the peak lies Ω below or above the 74.4 meV Fermi energy. The slope there is 1/(2 × 0.0494 eV) ≈ 10 eV⁻¹ when electrons leave the silicon and 1/(2 × 0.0994 eV) ≈ 5 eV⁻¹ when they enter it, against 6.72 eV⁻¹ at zero bias. The resulting curvature opposes the peak in the first case and adds to it in the second. The matrix element also depends on the electron's velocity in the silicon, which can make this curvature larger. In this junction the background can therefore be as large as the peak, or several times larger, even in a uniform oxide. The ratio 1.22 is not an upper limit, although the numerical output labels it "upper size".

**The model beside real gate stacks**

The bias at the peak adds an oxide field of at most 25 mV/3 nm = 0.083 MV/cm, since part of the bias drops in the silicon. This is far below a breakdown field of several MV/cm. Any built-in field from a work-function difference between the electrodes comes on top of this and is not included in the model. The silicon Fermi energy exceeds both the phonon energy and kT, so the bulk of this heavily doped electrode is degenerate; a lightly doped one at 4.2 K would need another treatment. Its surface stays degenerate only if the gate is near flat band. With an ideal interface and a mid-gap gate of work function about 4.6 eV, the bands bend by roughly 0.2 to 0.25 eV, more than the Fermi energy. The surface is then depleted, the built-in oxide field is above 1 MV/cm, and about half of the bias drops in the silicon. The slope and background estimates above do not apply to such a stack. A series resistance of 1 percent of the junction resistance stretches the voltage axis and the width by 1 percent, to 1.99 meV. The assumption most clearly broken is that of one sharp phonon. Deposited HfO₂ films are amorphous or polycrystalline and have a spread of modes, for which the 1 meV used above may well be too small; a spread much wider than 2 meV would set the linewidth by itself. The electrodes must also be normal. Some gate metals, titanium nitride among them, can superconduct near 4.2 K, depending on the film, and a superconducting gap replaces the Fermi-edge profile on which the factor 5.44 rests. With normal electrodes at 4.2 K and the elastic background subtracted, a measured width near 2 meV would mean that phonon spread and modulation add little to the thermal width. The remaining values are in the numerical output.

Calculated quantities

```
Temperature: 4.2 K
Thermal energy kT: 0.3619 meV
Kernel height K(0): 0.1667
Kernel area: 1.000000
Half-height root x: 2.7196
Peak FWHM / kT: 5.4392
Single Fermi-edge FWHM / kT: 3.5255
Two edges added in quadrature / kT: 4.9858
Thermal FWHM, formula: 1.9686 meV
Thermal FWHM, direct current: 1.9686 meV
Thermal FWHM per kelvin: 0.4687 meV/K
Thermal FWHM at 77 K: 36.1 meV
Thermal FWHM at 300 K: 140.6 meV
Phonon energy: 25.0 meV
Phonon energy / kT: 69.1
Temperature where FWHM = phonon energy: 53.3 K
Phonon lifetime FWHM: 1.00 meV
FWHM with lifetime: 2.620 meV
Modulation, rms: 1.00 mV
Modulation, amplitude: 1.414 mV
Modulation FWHM / amplitude: 1.2166
Modulation FWHM alone: 1.721 meV
FWHM with modulation, direct: 2.495 meV
FWHM with modulation, quadrature sum: 2.615 meV
Oxide thickness: 3.0 nm
Barrier height: 1.50 eV
Tunnelling mass / electron mass: 0.20
Tunnelling decay constant: 0.2806 1/angstrom
Log slope of transmission: 5.61 1/eV
Silicon electron density: 1.0e+20 cm^-3
Silicon valley DOS mass / electron mass: 0.32
Silicon Fermi energy above band edge: 74.4 meV
Log slope of silicon DOS: 6.72 1/eV
FWHM with both slopes: 1.9491 meV
Width change from both slopes: -0.99 percent
Inelastic conductance step: 1.0 percent
Elastic background / peak height, upper size: 1.22
Series / junction resistance: 1.0 percent
FWHM with series resistance: 1.9883 meV
Oxide field at the peak: 0.0833 MV/cm
```
